Optimum die area and minimum hard-switching loss of a MOSFET half-bridge

1. Statement

A half-bridge consists of two identical transistors in series across a supply of voltage V, with an inductive load connected to their midpoint. Each transistor has the area A, the on-resistance R_sp/A and, when it blocks the voltage V, the output charge Q_sp A. Here R_sp is the specific on-resistance (resistance times area) and Q_sp is the specific output charge (charge per area). The bridge switches at the frequency f, and the load current has the root-mean-square value I_rms.

Under premises P1 to P5 of Section 2, the part of the mean dissipated power that depends on A is

P(A) = I_rms² R_sp/A + f V Q_sp A.   (1)

The first term is the conduction loss and the second is the capacitive loss. The function P(A) has a single minimum, at the area

A_opt = I_rms √(R_sp/(f V Q_sp)).   (2)

At this area the two terms are equal, and their sum is

P_min = 2 I_rms √(R_sp Q_sp V f).   (3)

In these formulas A is the area of one die, P is the loss of both transistors together, and I_rms refers to the load current, which the two transistors carry in turn. The total dissipation is P + P_ov. The overlap loss P_ov, given in equation (12), is independent of A and vanishes in the limit of an instantaneous turn-on.

Suppose further that the transistors have the uniform drift layer of premise P6, with permittivity ε, electron mobility μ, critical field F_c and breakdown voltage V_B. Let r be the ratio of the remaining series resistance to the resistance of that layer. Then

A_opt = 2 I_rms V_B^(5/4) √(1 + r) / [ε F_c² V^(3/4) √(μ f)],   (4)

P_min = 4 I_rms (V V_B)^(3/4) √(f (1 + r)) / (F_c √μ).   (5)

2. Premises and conventions

Transistor 1 lies between the positive rail and the midpoint, and transistor 2 between the midpoint and the negative rail. The negative rail is the zero of potential and the midpoint has the potential u, so that transistor 1 carries the voltage V − u and transistor 2 the voltage u. The load current i is counted positive when it leaves the midpoint. The elementary charge is q, and the formulas are in SI form.

P1. Device. Each transistor is a gate-controlled channel in parallel with a lossless capacitor. The word channel stands for the whole conducting path from drain to source. When fully on, it is a resistance R_sp/A for either direction of current. When off, it carries no current. No minority carriers are stored, and the energy spent in driving the gate is not counted.

P2. Scaling with area. At the drain–source voltage v the capacitor holds the charge A Q_sp(v), where Q_sp(v) is a single-valued, continuous, increasing function with Q_sp(0) = 0. The differential capacitance and the stored energy, both per area, are

C_sp(v) = dQ_sp/dv,   E_sp(v) = ∫₀^v v′ C_sp(v′) dv′.   (6)

Written without an argument, Q_sp and E_sp mean the values at v = V. The temperature is held fixed, and neither R_sp nor the function Q_sp(v) depends on A or on the current. The die area is identified with the active area, so edge termination and pads add neither area nor charge.

P3. Circuit. The supply is an ideal voltage source, and the connections have neither resistance nor inductance. The load acts as a current source whose waveform i(t) does not depend on A. The current is constant during each transition, is not zero there, and has the same sign at the two transitions of a period.

P4. Switching sequence. In each period 1/f the midpoint potential rises once and falls once, and the two channels do not conduct at the same time. For i > 0 the rise is a hard turn-on: channel 1 takes over the load current at the instant when channel 2 is switched off, and u then rises from 0 to V. The waveform u(t) of this rise is set by the gate drive and is independent of A and i. The fall is a turn-off: the current of channel 1 is interrupted at once, and channel 2 is switched on at the instant when u reaches 0. For i < 0 the two transistors exchange their roles.

P5. Separation of scales. In the calculation of the transitions, the on-state voltage is set to zero in comparison with V. In the calculation of the conduction loss, the duration of the transitions is set to zero in comparison with the period.

P6. Drift layer (used for equations (4) and (5)). The voltage is blocked by a planar, abrupt, one-sided p⁺n junction that covers the area A and supplies the whole output charge. The n layer has the thickness d, a uniform density N of fully ionised donors, and constant ε and μ. The depletion approximation is used, and the built-in voltage is set to zero. Breakdown occurs when the peak field reaches a fixed value F_c. The layer is dimensioned so that the depletion edge reaches its far end at the breakdown voltage V_B, and V < V_B. In the on-state the current flows uniformly through the full thickness d. All other resistances in the path add a constant specific resistance R_x.

3. Conduction loss

By P4 and P5, at each instant one of the two channels is fully on and carries the whole load current. By P1 its resistance is R_sp/A, whichever channel it is and whichever way the current flows. The instantaneous dissipation in the bridge is therefore i(t)² R_sp/A. Let angle brackets denote the mean over time, so that I_rms² = ⟨i²⟩. Then

P_cond = ⟨i²⟩ R_sp/A = I_rms² R_sp/A.   (7)

The duty cycle does not appear in (7), because the two resistances are equal.

4. Loss in the transitions

Hard turn-on. Take i > 0. The capacitor of transistor 1 holds the charge Q₁ = A Q_sp(V − u), and that of transistor 2 holds Q₂ = A Q_sp(u). By the chain rule,

dQ₁/dt = −A C_sp(V − u) du/dt,   dQ₂/dt = A C_sp(u) du/dt.

Let i_ch be the current in channel 1. The current entering the midpoint through transistor 1 is i_ch + dQ₁/dt. Since channel 2 is off, the current leaving the midpoint is i + dQ₂/dt. Kirchhoff's current law equates the two, which gives

i_ch = i + A [C_sp(u) + C_sp(V − u)] du/dt.   (8)

The capacitors are lossless, so the heat is produced in channel 1, at the rate (V − u) i_ch. Integrate this rate over the transition. In the term that contains du/dt, change the variable of integration from t to u, which runs from 0 to V:

E_on = i ∫ (V − u) dt + A ∫₀^V (V − u) [C_sp(u) + C_sp(V − u)] du.   (9)

The second integral contains no reference to time, so it has the same value for a fast and for a slow transition. It splits into two parts. In the part with C_sp(V − u), substitute v = V − u and use the definition of E_sp in (6). In the part with C_sp(u), multiply out the bracket V − u and use both definitions in (6), together with Q_sp(0) = 0. The results are

∫₀^V (V − u) C_sp(V − u) du = E_sp,
∫₀^V (V − u) C_sp(u) du = V Q_sp − E_sp.   (10)

The first line is the energy that was stored in transistor 1 and is released into its own channel. The second is the heat produced in channel 1 while the capacitor of transistor 2 is charged through it. In their sum E_sp cancels. Define the overlap time τ = (1/V) ∫ (V − u) dt, with the integral taken over the rise of u. Equation (9) becomes

E_on = i V τ + V Q_sp A.   (11)

The capacitive part is thus fixed by the charge at the full voltage, whatever the shape of the curve C_sp(v).

Conservation of energy gives the same result. The supply current during the rise is i + dQ₂/dt, so the supply delivers the energy V i ∫ dt + V Q_sp A. The load receives i ∫ u dt. The stored energy is A E_sp both before the transition, when it resides in transistor 1, and after it, when it resides in transistor 2. The heat is the energy supplied less the energy received by the load, and this difference is (11).

Turn-off. Both channels are now off, so no heat is produced. Equation (8) holds with i_ch = 0 and reads

i dt = −A [C_sp(u) + C_sp(V − u)] du.

The load current therefore drives u from V down to 0. Each of the two capacitances integrates to Q_sp over this range, so the fall takes the time

t_off = 2 Q_sp A / i.

During the fall the load receives the energy ∫ u i dt = A ∫₀^V u [C_sp(u) + C_sp(V − u)] du. The substitution u → V − u turns this integral into the second integral of (9), so the energy is V Q_sp A. The supply delivers the same amount, since it passes the charge Q_sp A into the capacitor of transistor 1, and the stored energy again ends at its initial value. The balance closes without heat. Channel 2 is then switched on at zero voltage and has no charge to remove from its capacitor.

Negative current. The replacements u → V − u and i → −i, with the labels 1 and 2 exchanged, map the circuit onto itself. For i < 0 the hard turn-on therefore occurs in transistor 2, and (11) holds with |i| in place of i.

Mean power. By P3 and P4 each period contains one hard turn-on and one turn-off. Multiplying (11) by the number f of periods per unit time gives the capacitive loss and the overlap loss,

P_cap = f V Q_sp A,   P_ov = f V τ I_on,   (12)

where I_on is the mean of |i| over the turn-on instants. By P3 and P4 neither I_on nor τ depends on A. Hence P_ov adds a constant to the dissipation and does not move its minimum. The sum of P_cond from (7) and P_cap from (12) is equation (1).

5. The minimum

Write a = I_rms² R_sp and b = f V Q_sp. Both are positive, and by P2 and P3 both are independent of A. Equation (1) reads P = a/A + bA. Expanding the square in the following expression shows that, for every A > 0,

P(A) = 2√(ab) + [√(a/A) − √(bA)]².   (13)

The square is not negative, so P ≥ 2√(ab). It vanishes when a/A = bA, that is, when the conduction loss equals the capacitive loss. This condition has the single positive solution A = √(a/b). Inserting a and b gives

A_opt = √(I_rms² R_sp/(f V Q_sp)),   P_min = 2√(I_rms² R_sp f V Q_sp),

which are equations (2) and (3). Each of the two losses equals P_min/2.

The derivative dP/dA = b − a/A² is negative below A_opt and positive above it. If the area is restricted to values not exceeding some A_max < A_opt, the least loss is therefore reached at A_max.

The device enters (3) through the product R_sp Q_sp. This equals the product of the on-resistance R_sp/A and the output charge Q_sp A of a die of any area. Of two device designs that satisfy P1 to P5 at the same V, f and I_rms, the one with the smaller product has the smaller P_min. For a given design and voltage, A_opt is proportional to I_rms/√f and P_min to I_rms √f. A fourfold frequency halves the optimum area and doubles the minimum loss.

6. Consequences

Departure from the optimum. Put x = A/A_opt. The conduction loss is then P_min/(2x) and the capacitive loss is x P_min/2, so that

P/P_min = (x + 1/x)/2.   (14)

This curve contains no parameter of the device or the circuit, and it is unchanged when x is replaced by 1/x. For A = A_opt/2 and for A = 2A_opt, the loss P of the bridge is 5/4 of P_min. For a permitted relative excess δ > 0, the condition P ≤ (1 + δ) P_min is equivalent to x² − 2(1 + δ)x + 1 ≤ 0. It is met between the two roots of the quadratic,

x₋ = 1 + δ − √(δ(2 + δ)),   x₊ = 1 + δ + √(δ(2 + δ)).   (15)

Densities at the optimum. Division of I_rms by (2), and of (3) by the area 2A_opt of the two dies, gives

I_rms/A_opt = √(f V Q_sp/R_sp),   P_min/(2A_opt) = f V Q_sp.   (16)

Neither the current density nor this heat flux, which is an average over both dies and excludes P_ov, depends on the load current.

Size of the ratios in P5. Take a constant load current i = I_rms and define κ = P_min/(V I_rms). At the optimum the on-state voltage is V_on = I_rms R_sp/A_opt, and the conduction loss is V_on I_rms = P_min/2. The turn-off time obeys f t_off = 2 f Q_sp A_opt/I_rms, and the capacitive loss is f V Q_sp A_opt = P_min/2. It follows that

V_on/V = κ/2,   f t_off = κ.   (17)

A small κ thus makes the on-state voltage small against V and the turn-off time small against the period.

7. Reduction to the properties of the drift layer

Adopt P6, and let z be the distance from the junction into the n layer. At the reverse voltage v the layer is depleted to a depth w. By Gauss's law the magnitude F of the field falls with the slope qN/ε, and it vanishes at z = w. Hence

F(z) = qN (w − z)/ε,   v = ∫₀^w F dz = qN w²/(2ε).

The charge per area that has been moved through the terminals is that of the uncovered donors, qNw. Eliminating w gives

Q_sp(v) = √(2qεNv).   (18)

At breakdown w = d and F(0) = F_c. These conditions read qNd = εF_c and V_B = F_c d/2, and their solution is

d = 2V_B/F_c,   N = εF_c²/(2qV_B).   (19)

The undepleted layer has the conductivity qμN, so its specific resistance is R_d = d/(qμN). Inserting (19) into this expression and into (18) gives

R_d = 4V_B²/(εμF_c³),   Q_sp = εF_c √(V/V_B).   (20)

The total specific resistance is R_sp = R_d + R_x = (1 + r) R_d, with r = R_x/R_d. The product and the quotient needed in (3) and (2) are then

R_sp Q_sp = 4(1 + r) V_B^(3/2) V^(1/2)/(μF_c²),
R_sp/Q_sp = 4(1 + r) V_B^(5/2)/(ε²μF_c⁴ V^(1/2)).

Multiplying the first by Vf, taking the square root and multiplying by 2I_rms yields (5). Dividing the second by Vf, taking the square root and multiplying by I_rms yields (4).

For r = 0 the permittivity cancels from the minimum loss. At fixed V, V_B, f and I_rms, the loss P_min is then inversely proportional to F_c √μ, and the area A_opt is inversely proportional to εF_c² √μ.

Equation (18) also fixes how the turn-on heat divides between the two lines of (10). Since Q_sp(v) is proportional to √v, one has v C_sp(v) = Q_sp(v)/2, and integration gives E_sp = V Q_sp/3. One third of the capacitive loss comes from the energy stored in the transistor that turns on, and two thirds from charging the opposite transistor.

Built-in voltage. Now admit a built-in voltage φ, keeping N, d and R_sp unchanged and requiring V + φ ≤ V_B. The potential drop across the depleted layer becomes v + φ. The charge moved between v = 0 and v = V is then √(2qεN) [√(V + φ) − √φ], which is the value (18) at v = V multiplied by

ρ = √(1 + φ/V) − √(φ/V) = 1/[√(1 + φ/V) + √(φ/V)].   (21)

By (2) and (3), P_min is multiplied by √ρ and A_opt is divided by √ρ. The second form of (21) shows that ρ decreases from 1 as φ grows. The energy qφ equals the band gap E_g less two distances: that of the Fermi level below the conduction band edge on the n side, and that above the valence band edge on the p side. If the Fermi level lies within the gap on both sides, then φ < E_g/q, and (21) evaluated at φ = E_g/q bounds both changes.

8. Numerical illustration

Consider a half-bridge of two SiC MOSFETs of the 3.3 kV class, operated at V = 1800 V and f = 5 kHz with a constant load current of 20 A. The class voltage is taken as V_B. The transistors are represented by a model with the following assumed parameters: a relative permittivity ε/ε₀ = 10, a mobility μ = 800 cm²/(V s), a critical field F_c = 2 MV/cm, an additional specific resistance R_x = 2 mΩ cm², and an overlap time τ = 20 ns. The results below belong to this model and are not measured properties of SiC.

Equation (19) gives a drift layer of thickness d = 33 µm with N = 3.35 × 10¹⁵ cm⁻³. At the operating voltage it is depleted to the depth w = 24.4 µm. From (20),

R_d = 7.69 mΩ cm²,   Q_sp = 1.31 µC/cm².

Hence r = 0.260 and R_sp = 9.69 mΩ cm². The coefficients of Section 5 are a = 3.87 W cm² and b = 11.8 W/cm². Equations (2) and (3) give

A_opt = 0.574 cm² per die,   P_min = 13.5 W for the bridge,

and (4) and (5) give the same values. Conduction and capacitive loss each contribute 6.75 W. The capacitive heat of one turn-on is V Q_sp A_opt = 1.35 mJ, of which 0.450 mJ was stored in the transistor that turns on. By (16) the current density is 34.9 A/cm², and the heat flux averaged over the two dies is 11.8 W/cm². The overlap loss (12) adds 3.60 W at any area, so the least total dissipation is 17.1 W.

Equation (1) gives the following losses at other areas.

A/A_opt | A (cm²) | P_cond (W) | P_cap (W) | P (W)
1/4 | 0.143 | 27.0 | 1.69 | 28.7
1/2 | 0.287 | 13.5 | 3.38 | 16.9
1 | 0.574 | 6.75 | 6.75 | 13.5
2 | 1.15 | 3.38 | 13.5 | 16.9
4 | 2.30 | 1.69 | 27.0 | 28.7

By (15), P stays within 10 % of its minimum for areas from 0.368 cm² to 0.894 cm².

At the optimum the on-state voltage is 0.338 V and the turn-off time is 75.0 ns, in accordance with (17) and κ = 3.75 × 10⁻⁴. The ratios V_on/V, f t_off and fτ are each below one part in a thousand.

The compiled band gap of 4H-SiC is E_g = 3.26 eV (Deguchi 2016, temperature not stated). With φ = E_g/q, equation (21) gives ρ = 0.958. For a junction whose Fermi level lies within the gap on both sides, the built-in voltage therefore lowers the model's P_min by at most 2.1 % and raises its A_opt by at most 2.2 %.